# Linewidth reduction by detuned loading in a dispersive-mirror diode laser: a program that tests the result

```python
"""Detuned loading of a diode laser by a dispersive end mirror.

Result under test (fields vary as exp(-i w t)):
    linewidth = linewidth_fixed / F**2,   F = 1 + A + B
    A = (d phase/dw) / tau,   B = alpha * (d ln|r|/dw) / tau
tau   : round-trip time of the gain section
alpha : linewidth-enhancement factor (index falls when gain rises)
r(w)  : complex amplitude reflectivity of the dispersive mirror
linewidth_fixed : same laser, same |r| and facet power, no dispersion
The example is an InP-type chip with a silicon-nitride ring mirror.
All material and device parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import fsolve

c, h, kB, pi = const.c, const.h, const.k, np.pi

# ---------------- device parameters (SI) ----------------
wavelength = 1550e-9
frequency = c / wavelength
alpha = 4.0
length = 500e-6
chip_group_index = 3.6
internal_loss = 1000.0          # 1/m
n_sp = 1.8                      # population-inversion factor
R1 = 0.30                       # cleaved output facet
facet_power = 10e-3
nitride_group_index = 2.1
passive_path = 2.0e-3           # total passive path per round trip
ring_radius = 100e-6
cross_coupling = 0.10           # power, each of two couplers
ring_loss_db_cm = 0.1
passive_return = 0.45           # power returned apart from ring filter

v_group = c / chip_group_index
tau = 2 * length / v_group
tau_passive = nitride_group_index * passive_path / c
circumference = 2 * pi * ring_radius
tau_ring = nitride_group_index * circumference / c
ring_amplitude = 10 ** (-ring_loss_db_cm * circumference * 100 / 20)
pole = (1 - cross_coupling) * ring_amplitude
flux = facet_power * R1 / (1 - R1) / (h * frequency)


def mirror(detuning, ring_shift=0.0):
    """Complex reflectivity; detuning from ring resonance in rad/s."""
    psi = (detuning - ring_shift) * tau_ring
    drop = (cross_coupling * np.sqrt(ring_amplitude) * np.exp(0.5j * psi)
            / (1 - pole * np.exp(1j * psi)))
    return np.sqrt(passive_return) * drop * np.exp(1j * detuning * tau_passive)


def loading(detuning):
    """Derived A and B of the ring mirror."""
    z = pole * np.exp(1j * detuning * tau_ring)
    slope = tau_ring * (0.5 + z / (1 - z))
    return (tau_passive + slope.real) / tau, -alpha * slope.imag / tau


def emission_noise(R2, loss):
    """Spontaneous photons per mode added in one round trip, and gain."""
    G = 1 / np.sqrt(R1 * R2)
    net = np.log(G) / length
    gain = net + loss
    return n_sp * gain / net * (G - 1) * (1 / G + R1), gain, G


def linewidth(R2, F, loss=internal_loss):
    noise = emission_noise(R2, loss)[0]
    return (1 + alpha**2) * noise / (4 * pi * tau**2 * flux * F**2)


# ---------------- largest F: closed form against a scan ----------------
root = np.sqrt(1 + alpha**2)
w_best = (pole**2 + pole * (1 - 1j * alpha) / root) / (1 - pole**2)
best = np.angle(w_best / (1 + w_best)) / tau_ring
F_max = (1 + tau_passive / tau + tau_ring / tau
         * (1 + pole**2 + 2 * pole * root) / (2 * (1 - pole**2)))
scan = 2 * pi * np.linspace(-15e9, 15e9, 6001)
r_scan = mirror(scan)
phase_slope = np.gradient(np.unwrap(np.angle(r_scan)), scan)
log_slope = np.gradient(np.log(np.abs(r_scan)), scan)
F_scan = 1 + (phase_slope + alpha * log_slope) / tau
interior = slice(2, -2)
assert abs(F_scan[interior].max() / F_max - 1) < 1e-4
assert abs(scan[np.argmax(F_scan)] - best) < 2 * pi * 50e6
A, B = loading(best)
F = 1 + A + B
A_peak, B_peak = loading(0.0)
F_peak = 1 + A_peak + B_peak
ring_ratio = ((F_max - 1 - tau_passive / tau)
              / (F_peak - 1 - tau_passive / tau))
narrow_ring_ratio = (1 + root) / 2
assert abs(ring_ratio / narrow_ring_ratio - 1) < 0.01


# ------- full nonlinear threshold equations with small disturbances -------
def lasing_shift(kick, ring_shift=0.0):
    """Frequency shift times tau after a complex round-trip kick."""
    def equations(v):
        ratio = mirror(best + v[0] / tau, ring_shift) / mirror(best)
        return [np.log(abs(ratio)) + v[1] + kick.real,
                v[0] - alpha * v[1] + np.angle(ratio) + kick.imag]
    return fsolve(equations, [0.0, 0.0], xtol=1e-12)[0]


step = 1e-4
slope_real = (lasing_shift(step + 0j) - lasing_shift(-step + 0j)) / (2 * step)
slope_imag = (lasing_shift(1j * step) - lasing_shift(-1j * step)) / (2 * step)
assert abs(slope_real * F / alpha + 1) < 1e-4
assert abs(slope_imag * F + 1) < 1e-4
pulling = (F - 1 - tau_passive / tau) / F
pulling_solved = (lasing_shift(0j, step / tau)
                  - lasing_shift(0j, -step / tau)) / (2 * step)
assert abs(pulling_solved / pulling - 1) < 1e-4

# ------- slow phase noise does not depend on the carrier rates -------
b = B / alpha
s = 1e-7j
for carrier_decay, saturation in ((0.01, 0.02), (0.3, 0.004)):
    matrix = np.array([[(1 + A) * s, b, -1],
                       [-b * s, 1 + A, alpha],
                       [saturation, 0, s + carrier_decay]])
    for force, expected in (([1, 0, 0], alpha / F), ([0, 1, 0], 1 / F)):
        response = np.linalg.solve(matrix, np.array(force, dtype=complex))[1]
        assert abs(response / expected - 1) < 1e-3


# ------- stochastic round-trip simulation with a recursive ring filter -------
def filter_slopes(p):
    """Phase and log-amplitude slopes from the summed impulse response."""
    n = np.arange(400)
    impulse = (1 - p) * p**n
    e = 1e-4
    plus = np.sum(impulse * np.exp(1j * e * n))
    minus = np.sum(impulse * np.exp(-1j * e * n))
    return np.angle(plus / minus) / (2 * e), np.log(abs(plus / minus)) / (2 * e)


def round_trip(field, ring, p, sat):
    ring = p * ring + (1 - p) * field
    excess = (field.real**2 + field.imag**2 - 1) / 2
    return ring * (1 - (1 - 1j * alpha) * sat * excess), ring


rng = np.random.default_rng(7)
members, burn, steps, variance = 4000, 500, 4000, 1e-6
simulated, predicted, sim_F = [], [], []
for p in (0j, 0.8 * np.exp(-0.17j), 0.5 * np.exp(0.15j)):
    a_slope, b_slope = filter_slopes(p)
    F_sim = 1 + a_slope + alpha * b_slope
    sat = 0.03 * ((1 + a_slope)**2 + b_slope**2) / F_sim
    field = np.ones(members, complex)
    ring = np.ones(members, complex)
    for n in range(burn + steps):
        if n == burn:
            start = field.copy()
        field, ring = round_trip(field, ring, p, sat)
        kicks = rng.standard_normal((2, members))
        field = field + np.sqrt(variance / 2) * (kicks[0] + 1j * kicks[1])
    diffusion = np.var(np.angle(field / start)) / steps
    simulated.append(diffusion)
    predicted.append((1 + alpha**2) * variance / 2 / F_sim**2)
    sim_F.append(F_sim)
    # sampling error of a variance from 4000 members is about 2.2 percent
    assert abs(diffusion / predicted[-1] - 1) < 0.10
assert simulated[1] < simulated[0] < simulated[2]

# ------- negative F: small amplitude errors grow at the derived rate -------
p, sat = 0.5 * np.exp(0.4j), 0.01
a_slope, b_slope = filter_slopes(p)
F_unstable = 1 + a_slope + alpha * b_slope
growth = -sat * F_unstable / ((1 + a_slope)**2 + b_slope**2)
field, ring, record = complex(1 + 1e-7), 1 + 0j, []
for n in range(1501):
    if n in (500, 1500):
        record.append(abs(abs(field) - 1))
    field, ring = round_trip(field, ring, p, sat)
growth_sim = np.log(record[1] / record[0]) / 1000
# the derived rate is first order in the saturation strength
assert F_unstable < 0 and abs(growth_sim / growth - 1) < 0.06

# ------- absolute linewidth: emission sum, Petermann limit, line shape -------
R2, R2_peak = abs(mirror(best))**2, abs(mirror(0.0))**2
noise, gain, G = emission_noise(R2, internal_loss)
net = gain - internal_loss
summed = quad(lambda z: n_sp * gain * R1 * (
    np.exp(net * (length - z)) * R2 * G + np.exp(net * z)), 0, length)[0]
assert abs(summed / noise - 1) < 1e-8

g0 = -np.log(R1 * R2) / (2 * length)
forward = lambda z: np.exp(g0 * z)
backward = lambda z: np.exp(-g0 * z) / R1
energy = quad(lambda z: forward(z) + backward(z), 0, length)[0]
overlap = quad(lambda z: 2 * np.sqrt(forward(z) * backward(z)), 0, length)[0]
petermann = (energy / overlap)**2
photons = flux * energy / v_group
mode_width = (petermann * n_sp * v_group * g0 * (1 + alpha**2)
              / (4 * pi * photons))
assert abs(linewidth(R2, 1.0, 0.0) / mode_width - 1) < 1e-8

# phase variance t gives coherence exp(-t/2); angular full width must be 1
spectrum = lambda x: quad(lambda t: np.exp(-t / 2) * np.cos(x * t), 0, 80,
                          limit=300)[0]
assert abs(spectrum(0.5) / spectrum(0.0) - 0.5) < 1e-6

# ---------------- example linewidths ----------------
fixed_width = linewidth(R2, 1.0)
width = linewidth(R2, F)
peak_width = linewidth(R2_peak, F_peak)
red = 2 * pi * np.linspace(-10e9, 0, 4001)
A_red, B_red = loading(red)
all_widths = linewidth(np.abs(mirror(red))**2, 1 + A_red + B_red)
least = np.argmin(all_widths)
F_blue = 1 + sum(loading(-best))

# ---------------- sizes of neglected effects ----------------
offset = 2 * pi * np.linspace(-100e9, 100e9, 20001)
total_phase = np.unwrap(np.angle(mirror(best + offset))) + offset * tau
total_phase -= np.interp(0.0, offset, total_phase)
assert np.all(np.diff(total_phase) > 0)
neighbours = np.interp([-2 * pi, 2 * pi], total_phase, offset)
margins = np.log(abs(mirror(best)) / np.abs(mirror(best + neighbours))) / length

gain_width, gain_offset = 40e-9, 5e-9       # parabolic gain, rough
gain_slope = 2 * gain * gain_offset / gain_width**2
gain_term = alpha * length * gain_slope * wavelength**2 / (2 * pi * c) / tau

mirror_power = flux * h * frequency * G
one_way_coupling = 0.7
ring_power = (mirror_power * one_way_coupling / 2 * cross_coupling
              / abs(1 - pole * np.exp(1j * best * tau_ring))**2)
n2, mode_area = 2.4e-19, 1e-12              # m^2/W, m^2, rough
kerr_shift = frequency * 3 * n2 * ring_power / mode_area / nitride_group_index
dn_dT, heat_capacity, temperature = 2.5e-5, 2.2e6, 300.0
thermal_resistance = 200.0                  # K/W, rough
heating = 2 * ring_power * (1 - ring_amplitude**2) * thermal_resistance
heat_shift = frequency * dn_dT / nitride_group_index * heating
volume = circumference * 1.6e-6 * 0.8e-6
temperature_rms = np.sqrt(kB * temperature**2 / (heat_capacity * volume))
jitter = pulling * frequency * dn_dT / nitride_group_index * temperature_rms
compression, ripple = 0.01, 1e-4            # rough fractions
ripple_shift = alpha * gain * length * compression * ripple / (2 * pi * tau * F)

ring_fwhm = 2 * np.arccos(1 - (1 - pole)**2 / (2 * pole)) / (2 * pi * tau_ring)
to_pm = wavelength**2 / c * 1e12

# ---------------- printed numbers ----------------
print(f"wavelength {wavelength*1e9:.0f} nm, photon {h*frequency/const.e:.4f} eV")
print(f"alpha {alpha:.1f}, n_sp {n_sp:.1f}, facet R1 {R1:.2f}")
print(f"chip length {length*1e6:.0f} um, group index {chip_group_index:.1f}")
print(f"internal loss {internal_loss/100:.0f} 1/cm")
print(f"facet power {facet_power*1e3:.0f} mW, inner flux {flux:.3e} 1/s")
print(f"nitride group index {nitride_group_index:.1f}")
print(f"passive path {passive_path*1e3:.1f} mm, ring radius {ring_radius*1e6:.0f} um")
print(f"ring power coupling {cross_coupling:.2f}, loss {ring_loss_db_cm:.1f} dB/cm")
print(f"passive power return {passive_return:.2f}")
print(f"delays chip, passive, ring lap: {tau*1e12:.2f}, "
      f"{tau_passive*1e12:.2f}, {tau_ring*1e12:.3f} ps")
print(f"ring lap factor p {pole:.5f}")
print(f"ring spacing {1/tau_ring/1e9:.1f} GHz = {to_pm/tau_ring/1e3:.2f} nm")
print(f"ring full width {ring_fwhm/1e9:.2f} GHz")
print(f"detuning for max F {best/2/pi/1e9:.3f} GHz = "
      f"{-best/2/pi*to_pm:.1f} pm to the red")
print(f"power reflectivity: peak {R2_peak:.4f}, detuned {R2:.4f}")
print(f"threshold gain: peak {emission_noise(R2_peak, internal_loss)[1]/100:.2f},"
      f" detuned {gain/100:.2f} 1/cm")
print(f"detuned single-pass net gain G {G:.3f}, noise N {noise:.3f}")
print(f"peak: A {A_peak:.3f}, B {B_peak:.3f}, F {F_peak:.3f}")
print(f"detuned: A {A:.3f}, B {B:.3f}, F {F:.3f}, F^2 {F**2:.1f}")
print(f"ring part, detuned/peak {ring_ratio:.4f}; "
      f"narrow-ring limit {narrow_ring_ratio:.4f}")
print(f"F at mirrored blue detuning {F_blue:.3f}")
print(f"linewidth, fixed mirror of same |r| {fixed_width/1e3:.1f} kHz")
print(f"linewidth, ring peak {peak_width/1e3:.2f} kHz")
print(f"linewidth, max F {width/1e3:.3f} kHz = {h*width/const.e*1e12:.2f} peV")
print(f"peak/detuned linewidth ratio {peak_width/width:.3f}")
print(f"least linewidth {all_widths[least]/1e3:.3f} kHz at "
      f"{red[least]/2/pi/1e9:.3f} GHz")
print(f"Petermann factor without internal loss {petermann:.4f}")
print(f"threshold solve: F from imaginary kick {-1/slope_imag:.4f}")
print(f"threshold solve: F from real kick {-alpha/slope_real:.4f}")
print(f"laser shift per ring shift: formula {pulling:.4f}, "
      f"solved {pulling_solved:.4f}")
for name, value, sim, pred in zip(("fixed", "red", "blue"), sim_F,
                                  simulated, predicted):
    print(f"simulation {name}: F {value:.3f}, "
          f"diffusion sim/theory {sim/pred:.3f}")
print(f"simulated diffusion red/fixed {simulated[1]/simulated[0]:.5f}")
print(f"simulated diffusion blue/fixed {simulated[2]/simulated[0]:.3f}")
print(f"unstable F {F_unstable:.3f}: growth sim {growth_sim:.5f}, "
      f"theory {growth:.5f} per trip")
print(f"neighbour modes {neighbours[0]/2/pi/1e9:.1f}, "
      f"{neighbours[1]/2/pi/1e9:.1f} GHz away")
print(f"their extra threshold gain {margins[0]/100:.1f}, "
      f"{margins[1]/100:.1f} 1/cm")
print(f"gain-dispersion change of F, magnitude {gain_term:.4f}")
print(f"power at mirror {mirror_power*1e3:.1f} mW, "
      f"in ring each way {ring_power*1e3:.1f} mW")
print(f"Kerr shift of ring {kerr_shift/1e6:.2f} MHz")
print(f"heating shift if all ring loss heats {heat_shift/1e6:.1f} MHz")
print(f"ring temperature noise at {temperature:.0f} K: "
      f"{temperature_rms*1e6:.1f} uK rms")
print(f"laser jitter from it {jitter/1e3:.1f} kHz rms")
print(f"compression {compression:.2f}, power ripple {ripple:.0e}: "
      f"shift {ripple_shift/1e3:.2f} kHz")
print("all good")
```

It prints:

```
wavelength 1550 nm, photon 0.7999 eV
alpha 4.0, n_sp 1.8, facet R1 0.30
chip length 500 um, group index 3.6
internal loss 10 1/cm
facet power 10 mW, inner flux 3.344e+16 1/s
nitride group index 2.1
passive path 2.0 mm, ring radius 100 um
ring power coupling 0.10, loss 0.1 dB/cm
passive power return 0.45
delays chip, passive, ring lap: 12.01, 14.01, 4.401 ps
ring lap factor p 0.89935
ring spacing 227.2 GHz = 1.82 nm
ring full width 7.68 GHz
detuning for max F -2.991 GHz = 24.0 pm to the red
power reflectivity: peak 0.4439, detuned 0.2762
threshold gain: peak 30.16, detuned 34.90 1/cm
detuned single-pass net gain G 3.474, noise N 3.669
peak: A 4.625, B -0.000, F 5.625
detuned: A 3.319, B 6.691, F 11.010, F^2 121.2
ring part, detuned/peak 2.5572; narrow-ring limit 2.5616
F at mirrored blue detuning -2.372
linewidth, fixed mirror of same |r| 1029.2 kHz
linewidth, ring peak 27.63 kHz
linewidth, max F 8.491 kHz = 35.11 peV
peak/detuned linewidth ratio 3.254
least linewidth 8.300 kHz at -2.495 GHz
Petermann factor without internal loss 1.1366
threshold solve: F from imaginary kick 11.0099
threshold solve: F from real kick 11.0099
laser shift per ring shift: formula 0.8032, solved 0.8032
simulation fixed: F 1.000, diffusion sim/theory 0.960
simulation red: F 11.939, diffusion sim/theory 1.009
simulation blue: F 0.791, diffusion sim/theory 0.995
simulated diffusion red/fixed 0.00737
simulated diffusion blue/fixed 1.655
unstable F -0.728: growth sim 0.00236, theory 0.00239 per trip
neighbour modes -33.5, 25.8 GHz away
their extra threshold gain 39.5, 30.8 1/cm
gain-dispersion change of F, magnitude 0.0046
power at mirror 14.9 mW, in ring each way 32.0 mW
Kerr shift of ring 2.12 MHz
heating shift if all ring loss heats 42.6 MHz
ring temperature noise at 300 K: 26.5 uK rms
laser jitter from it 49.0 kHz rms
compression 0.01, power ripple 1e-04: shift 8.40 kHz
all good
```
